Lattice tilt of a coherent Si0.7Ge0.3 film on miscut silicon

**Problem**

A silicon (001) wafer is cut 4° off axis, so its surface is a staircase of flat (001) terraces. A 5 nm film of Si0.7Ge0.3 grows on it coherently: every atomic row of the substrate continues into the film, with no misfit dislocations.

(a) From the heights of the steps, find the angle δ between the (001) planes of the film and those of the substrate. In which direction do the film planes tilt?

(b) Express the film's vertical lattice spacing through the lattice mismatch and the elastic constants.

(c) Show that δ is slightly less than 0.1°.

(d) The step-height picture lets the film expand only along [001]. Does elasticity support the result?

Use these rough typical values, interpolated linearly in composition:

Si: a = 0.5431 nm; C11, C12, C44 = 166, 64, 80 GPa.
Ge: a = 0.5658 nm; C11, C12, C44 = 129, 48, 67 GPa.

Axes: z is along the substrate's [001]; x lies in the terraces and points down the staircase; y runs along the steps. The miscut α is the angle between z and the surface normal n. "Tilt" means the average slope of a film plane over many terraces.

**Hints**

1. Follow one film plane across a step. If it is the n-th film plane above the upper terrace, which one is it above the lower terrace?

2. The film must match the substrate sideways, but its top surface is free. Set the vertical stress to zero.

3. For (d), ask which deformations leave every vector in the surface plane unchanged. Then require zero force on the surface.

**Solution**

**(a) Tilt from step heights**

Let d_s and d_f be the spacings of (001) atomic planes in substrate and film, and let each step be m planes high. The step height is m d_s. For the mean surface to have inclination α, the terrace width L must satisfy

tan α = m d_s / L, so L = m d_s / tan α.

Measure heights from the lower terrace. Let the n-th film plane lie at d_0 + n d_f above the terrace beneath it, where d_0 allows for an interface spacing that differs from d_f.

At the step, the top m substrate planes of the upper terrace end, and film planes 1 to m of the lower terrace continue them. Plane n above the upper terrace is therefore joined to plane n + m above the lower one. Their heights are

upper side: m d_s + d_0 + n d_f
lower side: d_0 + (n + m) d_f.

Going downhill, the plane rises by the second minus the first:

Δz = m (d_f − d_s).

The offset d_0 has cancelled. Dividing by the terrace width gives

tan δ = Δz / L = [(d_f − d_s)/d_s] tan α.

With ε = (d_f − d_s)/d_s, the relative extra spacing of the film, this is Nagai's relation:

tan δ = ε tan α.

The step height m has also cancelled. At fixed α, double steps have twice the mismatch in height, but they are twice as far apart.

For ε > 0 the film plane rises while the surface falls. Its normal is proportional to (−tan δ, 0, 1), which leans uphill by δ. The surface normal (sin α, 0, cos α) leans downhill by α. The angle between them is α + δ, so the normal of the film's (001) planes turns away from the surface normal. A film with ε < 0 tilts the other way, and without a miscut there is no tilt.

**(b) Vertical spacing**

Let a_s be the substrate's lattice constant and a_f that of the relaxed film. Define the mismatch

f = (a_f − a_s)/a_s.

Because α is small, the spacing can be found first for a flat (001) film. Relative to its relaxed state, the film has the in-plane strain

e_xx = e_yy = (a_s − a_f)/a_f.

The free surface requires

σ_zz = C11 e_zz + C12 (e_xx + e_yy) = 0,

hence

e_zz = −(2 C12/C11)(a_s − a_f)/a_f.

The vertical lattice constant is c = a_f (1 + e_zz), or

c = a_f + (2 C12/C11)(a_f − a_s).

Subtracting a_s and dividing by a_s gives

ε = (c − a_s)/a_s = f (1 + 2 C12/C11).

The first term is the larger natural size of the alloy. The second is the Poisson response: a film squeezed sideways grows taller.

**(c) The number**

The relaxed film has

a_f = 0.7 × 0.5431 + 0.3 × 0.5658 = 0.5499 nm,
f = (0.54991 − 0.5431)/0.5431 = 0.01254.

Its interpolated elastic constants are C11 = 154.9 GPa, C12 = 59.2 GPa and C44 = 76.1 GPa. Therefore

1 + 2 C12/C11 = 1 + 118.4/154.9 = 1.764,
ε = 0.01254 × 1.764 = 0.0221.

With tan 4° = 0.0699,

tan δ = 0.02212 × 0.06993 = 0.00155,
δ = 0.089°.

The steps show the same thing in lengths. A single step is a_s/4 = 0.1358 nm high in silicon, while the film's plane spacing is 0.1388 nm. The difference, 0.0030 nm, is spread over a terrace 1.94 nm wide, and 0.0030/1.94 = 0.00155.

The tilt is thus slightly below 0.1° for these inputs. The Poisson response matters: with ε replaced by f alone, tan δ would be smaller by the factor 1.764.

**(d) What elasticity adds**

Far enough from the individual steps, describe the film by a uniform deformation G of the substrate lattice. Coherence requires G t = t for every vector t in the mean surface plane. The matrix G − I therefore gives zero on all vectors perpendicular to n, which leaves the form

G = I + b nᵀ,

with displacement u = b (n·r) and a vector b still to be found.

A point (x, 0, 0) on a substrate (001) plane moves to (x + b_x n_x x, 0, b_z n_x x), if b has no y component. The slope of the deformed plane is

tan δ = b_z n_x / (1 + b_x n_x).

Nagai's picture is the choice b_x = 0. The vertical expansion is then ε = b_z n_z, and since n_x/n_z = tan α, the slope is b_z n_x = ε tan α, as before.

Now let the free surface choose b. Take a miscut towards [100], so that n = (s, 0, q) with s = sin α and q = cos α. For small strains, the strain measured from the relaxed film is, to leading order in f,

e_xx = b_x s − f
e_yy = −f
e_zz = b_z q − f
2 e_xz = b_x q + b_z s.

With K = C11 + 2 C12, Hooke's law for a cubic crystal gives

σ_xx = C11 b_x s + C12 b_z q − K f
σ_zz = C12 b_x s + C11 b_z q − K f
σ_xz = C44 (b_x q + b_z s).

The surface carries no force when

σ_xx s + σ_xz q = 0
σ_xz s + σ_zz q = 0.

At α = 0 these give b_x = 0 and C11 b_z = K f, so b_z = ε. For small α, b_x is of order s. To first order in s the second condition still gives b_z = ε, because its corrections are of order s². In the first condition, put b_z = ε, q = 1 and K f = C11 ε:

(C12 ε − C11 ε) s + C44 (b_x + ε s) = 0,

b_x = ε s (C11 − C12 − C44)/C44.

The sideways displacement is not zero, but the term b_x n_x in the slope formula is only of order ε s², and the corrections to b_z are also of relative order s². Hence

tan δ = ε sin α × [1 + terms of order α²].

This agrees with Nagai's relation to leading order in α. The same holds for other miscut azimuths: at α = 0 symmetry makes b vertical, so the leading slope is ε sin α whichever way the surface is inclined.

As a test at the full 4°, the elastic energy was minimized numerically over b. Miscuts towards [100] and [110] both gave 0.0883°, against 0.0886° from Nagai's relation. Using a finite-strain measure in the energy, with the same elastic constants, gave 0.0879° for [100].

The sideways displacement does change another set of planes. Those that stand upright in the step-height picture, x = constant, lean downhill by about b_x:

0.0221 × 0.0698 × (154.9 − 59.2 − 76.1)/76.1 = 0.00040, or 0.023°.

This value rests on the small difference C11 − C12 − C44 and is less firm than δ. A finite-strain measure gives 0.022°, and typical third-order elastic constants raise it to about 0.027°. The direction of the lean stays the same.

A rigid rotation that raises the film planes in the downhill direction would make the upright planes lean uphill by the same angle δ. Here they lean the other way. The film lattice is therefore sheared as well as turned, and δ describes its (001) planes, not a rotation of the whole crystal.

The uniform deformation smooths over the steps. To test that, a simple cubic lattice of springs with real atomic steps was relaxed. It had linearized springs, a film 60 layers thick, the same f and C12/C11, C44 equal to C12, a free surface, and 14 atomic columns per layer of step height, which makes α = 4.09°. The average slope of a plane at mid-film was 0.090° for both single and double steps. Uniform elasticity gives 0.090° for that lattice and Nagai's relation gives 0.091°. A film of 36 layers, the number of (001) planes in 5 nm, also gives 0.090° at mid-film, while planes next to the interface or the surface are up to about 0.002° lower.

**How firm is the number for a real wafer?**

The largest uncertainty examined here is the lattice constant of the alloy. It lies somewhat below the linear rule, which can be described by adding B x(1 − x), with x the germanium fraction and B roughly −0.0027 nm. This lowers f from 1.25% to 1.15% and the tilt to 0.081°. Temperature acts the other way. Rough mean expansion coefficients of 3.6 × 10⁻⁶ K⁻¹ for Si and 6.6 × 10⁻⁶ K⁻¹ for Ge raise the tilt from 0.089° to 0.092° at a growth temperature of 820 K, with the linear lattice rule and the elastic constants held fixed. For a germanium fraction of exactly 0.3 and a miscut of exactly 4°, a fair room-temperature statement is about 0.08° to 0.09°. Errors in composition or miscut come on top of this.

The wafer itself hardly yields. Take equal elastic moduli for film and wafer, and let the film thickness h be much less than the wafer thickness H. The film's force stretches the wafer by f h/H, and its bending moment adds 3 f h/H at the surface. For H = 0.775 mm the total, 4 f h/H, is about 3 × 10⁻⁷, negligible beside f.

A germanium fraction of 0.3 is in the range used in devices, but a 4° miscut is far from the nominally on-axis wafers of standard silicon logic. On those the coherent tilt shrinks nearly in proportion to α. Device films may also be thicker than 5 nm, and then coherence may be lost, the subject of the second variation.

**Variation 1: what would bring the tilt to 0.1°?**

Solve tan δ = ε tan α for one factor while holding the other fixed. At α = 4°,

ε = tan 0.1° / tan 4° = 0.0250,

compared with 0.0221 in the example. Alternatively, keep the film and increase the miscut:

tan α = tan 0.1° / 0.0221, so α = 4.5°.

The margin below 0.1° is about a tenth, so the conclusion belongs to this composition and miscut. It is not a general limit on coherent SiGe films.

**Variation 2: how many dislocations would spoil the result?**

Let the miscut be towards [110], so that the steps run along a ⟨110⟩ direction, and consider misfit dislocations parallel to them. A common type, the 60° dislocation, has a Burgers vector a/2⟨101⟩ of length a_s/√2 = 0.384 nm. Its vertical component is a_s/2 = 0.272 nm.

Each such dislocation shifts the film planes on one side by 0.272 nm relative to those on the other. If all have the same sign and lie a distance D apart, they add a slope (a_s/2)/D. This equals the coherent slope when

D = 0.2716 nm / 0.001547 = 176 nm.

Depending on their sign, these dislocations would cancel the coherent tilt or double it, to leading order. Equal numbers of both signs would leave no average tilt of this kind.

The mismatch they relieve is small. The in-plane component perpendicular to the line is half the Burgers vector, 0.192 nm, so the relief across the steps is 0.192/176 = 0.0011. That is about 9% of f. A film can thus be largely strained and still have a tilt quite unlike Nagai's.

The Matthews–Blakeslee balance estimates when such dislocations can first lengthen. For thickness h, the mismatch force on a threading dislocation is set equal to its line tension. With isotropic elasticity, Poisson ratio ν = 0.277 and Burgers length b₀ = 0.384 nm, the balance for 60° dislocations reads

h = b₀ (1 − ν/4) [ln(h/b₀) + 1] / [4π (1 + ν) f].

Its solution is about 7 nm, above the 5 nm film, but the margin is not firm. The +1 is a convention for the dislocation core: without it the solution is 4.3 nm, and with ln(4h/b₀) in place of the bracket it is 7.8 nm. The formula also takes the interface as exactly (001). The 4° miscut changes the resolved force by about ±10% and splits the estimate into 6.2 nm for the sign that cancels the tilt and 8.1 nm for the sign that doubles it, so the two signs are not equally favoured. Cubic anisotropy raises these two values to about 8 and 11 nm. The 5 nm film is thus near, and probably below, the equilibrium limit. A thicker film may stay coherent for a time because dislocations must form and move, but the balance no longer protects it. Whether Nagai's tilt applies then has to be settled by finding out whether the film has relaxed.

The numerical output below lists the main values used here.

Computed results

```
Ge fraction: 0.3
miscut: 4 deg
lattice constant Si: 0.5431 nm
lattice constant Ge: 0.5658 nm
lattice constant film, relaxed: 0.54991 nm
Si C11, C12, C44: 166.0 64.0 80.0 GPa
Ge C11, C12, C44: 129.0 48.0 67.0 GPa
film C11, C12, C44: 154.9 59.2 76.1 GPa
mismatch f: 1.254 %
factor 1 + 2 C12/C11: 1.764
[001] expansion eps: 2.212 %
film [001] lattice constant c: 0.55512 nm
tan(miscut): 0.069927
single step height, substrate: 0.13578 nm
single step height, film: 0.13878 nm
step height difference: 0.003004 nm
terrace width, single steps: 1.942 nm
terrace width, double steps: 3.883 nm
tan(tilt): 0.001547
TILT, Nagai: 0.08864 deg
TILT, Nagai: 1.547 mrad
eps needed for 0.1 deg tilt: 2.496 %
miscut needed for 0.1 deg tilt: 4.511 deg
tilt, elastic, miscut to [100]: 0.08832 deg
tilt, elastic, miscut to [110]: 0.08832 deg
tilt, finite strain, to [100]: 0.08791 deg
film axis to surface normal: 4.0883 deg
lean of upright planes, elastic: 0.0227 deg
lean of upright planes, formula: 0.0228 deg
spring lattice: columns per layer step: 14
spring lattice: miscut: 4.086 deg
spring lattice: tilt, single steps: 0.09014 deg
spring lattice: tilt, double steps: 0.09015 deg
spring lattice: tilt, continuum: 0.09014 deg
spring lattice: tilt, Nagai: 0.09054 deg
bowing parameter (rough): -0.0027 nm
mismatch with bowing: 1.15 %
tilt with bowing: 0.0813 deg
room temperature: 300 K
growth temperature: 820 K
mean thermal expansion Si (rough): 3.6e-06 1/K
mean thermal expansion Ge (rough): 6.6e-06 1/K
tilt at growth temperature: 0.092 deg
film thickness: 5 nm
wafer thickness: 0.775 mm
strain taken up by wafer surface: 3.2e-07
Burgers vector length: 0.384 nm
Poisson ratio used: 0.277
critical thickness estimate: 6.9 nm
dislocation spacing for equal tilt: 176 nm
```
